\section*{Why mixed GGA and GGA+U energies need calibration for oxidation}

\section*{The argument under review}

The manuscript computes the energy of oxidizing a transition metal M to an oxide MO$_x$. Its reasoning runs as follows. Plain GGA describes the delocalized electrons of the metal well but the localized d electrons of the oxide badly. GGA+U repairs the oxide and is unsuitable for the metal. Each phase should therefore be computed with the functional that suits it, and the oxidation energy is the difference of the two total energies, less the energy of the oxygen consumed.

I accept the premises for the purpose of this comment. The conclusion does not follow from them. A functional can give a good electronic state and still assign to it an energy counted from a shifted zero. A subtraction needs the second property as well as the first. Below I separate the two, first for the general functional and then in a model whose true energies are known.

\section*{What is being subtracted}

Let $P$ be the one-particle density matrix and $n^{I\sigma}$ its block on the d orbitals of metal atom $I$ for spin $\sigma$. All energies are per metal atom, at fixed geometry and zero temperature. The rotationally invariant Hubbard correction of strength $u$ gives
\begin{equation}
E_u[P]=E_0[P]+u\,Q[P],\qquad
Q[P]=\frac{1}{2N_{\rm M}}\sum_{I\sigma}\mathrm{Tr}\,n^{I\sigma}(1-n^{I\sigma}),
\label{eq:func}
\end{equation}
where $E_0$ is the plain functional and $N_{\rm M}$ the number of metal atoms. If $f$ runs over the eigenvalues of $n^{I\sigma}$, the trace is $\sum f(1-f)$. For a projection on orthonormal d orbitals, assumed here, each $f$ lies between 0 and 1 (other projectors in common use can give values slightly above 1), so $Q\ge 0$, and $Q$ vanishes when every $f$ is 0 or 1.

Let $P_u$ minimize $E_u$, and define the Hubbard shift of a phase as
\begin{equation}
D(u)=E_u[P_u]-E_0[P_0].
\end{equation}
For the reaction M $+\,(x/2)\,$O$_2\to$ MO$_x$ the manuscript evaluates
\begin{align}
\Delta E_{\rm mixed}
&=E_u^{\rm ox}-E_0^{\rm met}-\tfrac{x}{2}E_{{\rm O}_2}\nonumber\\
&=\left(E_0^{\rm ox}-E_0^{\rm met}-\tfrac{x}{2}E_{{\rm O}_2}\right)
+\left(E_u^{\rm ox}-E_0^{\rm ox}\right)\nonumber\\
&=\Delta E_{\rm plain}+D_{\rm ox}(u).
\label{eq:mixed}
\end{align}
The second line adds and subtracts $E_0^{\rm ox}$. Had the Hubbard term been applied to both solids, the metal would have contributed its own shift:
\begin{equation}
\Delta E_{\rm both}=\Delta E_{\rm plain}+D_{\rm ox}(u)-D_{\rm met}(u).
\label{eq:both}
\end{equation}
Unless one of the shifts vanishes, the mixed result is thus the reaction energy of neither functional.

The shift can be bounded. Because $P_0$ minimizes $E_0$, we have $E_0[P_u]\ge E_0[P_0]$, which gives the lower bound below. Because $P_u$ minimizes $E_u$, we have $E_u[P_u]\le E_u[P_0]$, which gives the upper one:
\begin{equation}
u\,Q[P_u]\le D(u)\le u\,Q[P_0].
\label{eq:bounds}
\end{equation}
Hence $D_{\rm ox}\ge0$: the mixed scheme makes oxidation less exothermic than plain GGA does, or leaves it unchanged. The upper bound, and the relations between two strengths below, require $P_u$ to be the global minimum. A +U calculation that stops in a metastable state keeps only the lower bound.

The same reasoning applies to two strengths $u_1<u_2$. Inserting $P_{u_2}$ into $E_{u_1}$, and $P_{u_1}$ into $E_{u_2}$, gives
\begin{align}
E_{u_1}[P_{u_1}]&\le E_{u_1}[P_{u_2}]=E_{u_2}[P_{u_2}]-(u_2-u_1)Q[P_{u_2}],\\
E_{u_2}[P_{u_2}]&\le E_{u_2}[P_{u_1}]=E_{u_1}[P_{u_1}]+(u_2-u_1)Q[P_{u_1}].
\end{align}
Together these read
\begin{equation}
(u_2-u_1)Q[P_{u_2}]\le D(u_2)-D(u_1)\le(u_2-u_1)Q[P_{u_1}].
\label{eq:step}
\end{equation}
Dividing by $u_2-u_1$ and letting the strengths approach each other gives $dD/du=Q[P_u]$ wherever $Q[P_u]$ is continuous. The mixed oxidation energy therefore drifts with $u$ as long as the oxide has fractional d occupations, which covalent bonding produces.

A null reaction exposes the mismatch. Take the metal on both sides, with the Hubbard term on the right and without it on the left. Nothing happens physically, yet the computed reaction energy is $D_{\rm met}(u)$.

One objection to the manuscript would go too far. If each phase keeps one fixed functional, each phase has one energy, and Hess's law holds for every closed cycle. The fault is an offset between two groups of phases, and no cycle within the scheme will reveal it.

\section*{A case in which the true energies are known}

To see how an offset can arise and how large it can be, take one d orbital per metal site, with energy zero and a repulsion $U$ between two electrons on it. The metal is a ring of six such sites with one electron each and hopping $t=1.5$ eV. The oxide is a ring of six metal and six oxygen sites in alternation, with hopping $t_{pd}$ and three electrons per formula unit. The oxygen level lies at $\varepsilon_p=U-\Delta$, so that moving an electron from oxygen to a singly occupied d orbital costs $\Delta$. For oxide A I take $U=6$ eV, $\Delta=4$ eV and $t_{pd}=1.2$ eV. Rings of this size can be diagonalized exactly. Oxide energies are counted from $2\varepsilon_p$ per formula unit.

The plain functional keeps the kinetic and level energies and replaces the repulsion by a function of the site occupation $N=n_\uparrow+n_\downarrow$. It is therefore blind to spin polarization, unlike the spin-polarized GGA commonly used for magnetic oxides. This choice strongly affects the numbers below, and the section on real oxides returns to it. An empty site must cost nothing and a full one must cost $U$. The quadratic with these properties and a free value $a$ at $N=1$ is
\begin{equation}
e(N)=\tfrac12UN(N-1)+aN(2-N).
\label{eq:site}
\end{equation}
I fix $a$ by requiring that the plain functional reproduce the true metal energy, which grants the manuscript an accurate metal energy. The ring levels $-2t$, $-t$, $-t$ are each doubly occupied, so the band energy is $-8t/6=-2.000$ eV per site. The exact energy is $-0.917$ eV, and therefore $a=-0.917+2.000=1.083$ eV. Since $e''=U-2a=3.83$ eV is positive, $E_0$ is convex in $P$, and a self-consistent state with its lowest levels filled is its global minimum. With the Hubbard term convexity is not assured. There I use the lower of two self-consistent states, reached from a nonmagnetic and from a staggered magnetic start.

Now add the Hubbard term with $u=U$. On one site,
\begin{align}
&\tfrac12U(N^2-N)+\tfrac12U\sum_\sigma(n_\sigma-n_\sigma^2)\nonumber\\
&\qquad=\tfrac12U\left(N^2-N+N-n_\uparrow^2-n_\downarrow^2\right)
=U n_\uparrow n_\downarrow,
\end{align}
because $N^2=n_\uparrow^2+n_\downarrow^2+2n_\uparrow n_\downarrow$. In a determinant of spin-up and spin-down orbitals the two spins are uncorrelated, so $Un_\uparrow n_\downarrow$ is the expectation value of the true repulsion. Hence
\begin{equation}
E_{u=U}[P]=E_{\rm HF}[P]+R[P],\qquad R[P]=a\,\overline{N(2-N)},
\label{eq:hf}
\end{equation}
where $E_{\rm HF}$ is the Hartree--Fock energy and the bar averages over metal sites. The term $R$ is a double-counting remainder. It was needed in the plain functional to reproduce the metal energy, and the Hubbard term does not remove it. Since $N(2-N)=1-(N-1)^2$, it is close to $a$ for any ion with nearly one d electron.

\section*{A good state with a displaced energy}

For oxide A the plain functional gives d occupations of 0.642 for each spin. With $u=6$ eV they become 0.993 and 0.154. The true Hamiltonian can judge both states through $E_{\rm HF}[P]$, its expectation value in the corresponding determinant. By Eq.~(\ref{eq:hf}) this is $E_{u=U}[P]-R[P]$. For the +U state it is
\begin{equation}
0.407-1.060=-0.653\ \mathrm{eV},
\end{equation}
which is 0.03 eV above the exact $-0.685$ eV. For the plain state, $N=1.284$ and $R=1.083\,(1-0.284^2)=0.995$ eV, while $UQ[P_0]=1.379$ eV, so the expectation value is
\begin{equation}
-0.451+1.379-0.995=-0.07\ \mathrm{eV},
\end{equation}
about 0.6 eV above the exact energy. By this measure the +U state is much the better one, and the manuscript's premise about the oxide is right here.

The same measure does not support its premise about the metal. There $N=1$ and $R=a$, so the expectation value is $-2.000+1.500=-0.500$ eV for the plain state. For the +U state, whose +U energy at $u=6$ eV is 0.374 eV, it is $0.374-1.083=-0.709$ eV. The exact energy is $-0.917$ eV, so the +U state is the closer of the two. In this model the plain functional has the right metal energy because it was fitted to it, and not because its state is the better one.

The energy that the +U functional reports for its good state is another matter. It is $+0.407$ eV, which is 1.09 eV above the exact value. Of this, 1.06 eV is the remainder, measured as the difference between the +U and Hartree--Fock minima, and 0.03 eV is the error of Hartree--Fock itself.

To form oxidation energies I add a constant of $-2.5$ eV for everything that carries no Hubbard term: the oxygen molecule, the s electrons and the ionic energy. It is a round choice, the same in all schemes, and it cancels in every error quoted. The true model value is
\begin{equation}
-0.685-(-0.917)-2.5=-2.27\ \mathrm{eV}.
\end{equation}
The approximate schemes at $u=6$ eV give
\begin{align}
\text{plain:}\quad &-0.451+0.917-2.5=-2.03\ \mathrm{eV},\\
\text{+U for both:}\quad &\phantom{-}0.407-0.374-2.5=-2.47\ \mathrm{eV},\\
\text{mixed:}\quad &\phantom{-}0.407+0.917-2.5=-1.18\ \mathrm{eV}.
\end{align}
In the second line the metal energy is $-0.917+1.291=0.374$ eV, where 1.291 eV is $D_{\rm met}$, the energy of the null reaction. Relative to the true value the errors are $+0.23$, $-0.20$ and $+1.09$ eV. The last is about 105 kJ per mole of metal.

The small error of the second scheme should not be read as a recommendation. It arises because a metal shift of 1.29 eV nearly cancels an oxide error of 1.09 eV, and nothing derived here guarantees such a cancellation in another material. The mixed scheme can also be right by accident: Eq.~(\ref{eq:mixed}) shows that this happens when $\Delta E_{\rm plain}$ is too negative by just $D_{\rm ox}$.

The drift with $u$ is visible as well. With the true Hamiltonian held fixed, the mixed error is 0.68, 0.93 and 1.09 eV at $u=2$, 4 and 6 eV. Between the last two, Eq.~(\ref{eq:step}) with $Q=0.0685$ at 6 eV and $Q=0.0978$ at 4 eV requires a change between 0.137 and 0.196 eV; the computed change is 0.164 eV.

\section*{What a calibration can and cannot repair}

The offset can be removed if the oxidation energy of one oxide is known independently. In practice that datum is a measured one; here it is the exact model value. Define, per metal atom,
\begin{equation}
c(u)=\Delta E_{\rm ref}({\rm A})-\Delta E_{\rm mixed}({\rm A};u),
\end{equation}
and add $c$ to the mixed oxidation energy of every other oxide of the same metal. If $\eta_j$ is the raw mixed error of oxide $j$, then $c=-\eta_{\rm A}$, and the error left for oxide B is $\eta_{\rm B}-\eta_{\rm A}$. The constant works to the extent that the two errors are equal.

I tried it on two further oxides with one d electron per metal atom. Oxide B has $t_{pd}=1.0$ eV and $\Delta=5$ eV; oxide C has $t_{pd}=1.4$ eV and $\Delta=4$ eV. At $u=6$ eV the constant is $-1.09$ eV, and it reduces errors of 1.09 and 1.10 eV to less than 0.01 eV in magnitude. Both oxides are close to A in their parameters; the constant does less well for an oxide with a much smaller $\Delta$. By Eq.~(\ref{eq:hf}) each raw error is the remainder plus the error of Hartree--Fock itself. The flat maximum of $N(2-N)$ at $N=1$ makes the remainder insensitive to moderate changes in covalency. Relative to A, the remainder changes by $+0.015$ eV for B and $-0.012$ eV for C, while the Hartree--Fock error changes by $-0.020$ and $+0.018$ eV. Each part is thus constant only to about 0.02 eV, and the agreement to 0.01 eV owes something to their cancellation.

At $u=4$ eV the constant is $-0.93$ eV and leaves $+0.07$ eV for B and $-0.03$ eV for C. For $u\ne U$, Eq.~(\ref{eq:hf}) acquires the extra term $(u-U)Q[P]$, which has no such flat maximum near $N=1$ in a spin-polarized state. I take this to be the source of the larger scatter, though I have not isolated its contribution. The constant also belongs to its own $u$: using the 4 eV constant with 6 eV energies leaves an error of $1.09-0.93=0.16$ eV in oxide A itself.

A change of valence is a harder case. Consider an oxide with a formally empty d shell, a ring of four metal and four oxygen sites with $t_{pd}=1.2$ eV and $\varepsilon_p=-4$ eV. Covalency leaves $N=0.112$ in the +U state, at which the remainder term is
\begin{equation}
R=1.083\times0.112\times1.888=0.23\ \mathrm{eV}
\end{equation}
instead of about 1.06 eV. The raw error at $u=6$ eV is $+0.30$ eV. It exceeds $R$ mainly because the remainder term also pushes electrons off the d orbital, away from the state of lowest Hartree--Fock energy. Adding the constant from oxide A turns it into $-0.79$ eV, so the calibration makes this oxide worse. That outcome depends on the covalency: with a higher oxygen level and stronger hopping the raw error grows and the calibrated one shrinks, so the constant can then bring some improvement while still leaving a large error.

This also limits a tempting shortcut. In a reaction among oxides alone, conservation of metal atoms makes the total coefficient of $c$ zero, so no metal reference is needed. That removes the constant but not the differences between the $\eta_j$. For conversion of A to B the remaining error is below 0.01 eV; for conversion of A to the empty-shell oxide it is still $-0.79$ eV.

Oxygen needs its own correction. If the functional's energy of O$_2$ is wrong by $\delta$, each oxidation energy contains the error $-x\delta/2$. A constant fitted to oxide A absorbs $x_{\rm A}\delta/2$ and leaves $-(x_{\rm B}-x_{\rm A})\delta/2$ in oxide B. That vanishes for equal oxygen content per metal atom and otherwise must be treated per oxygen atom. The model sets $\delta=0$.

\section*{Relation to a real oxide}

The values of $U$, $\Delta$ and $t_{pd}$ are of the same order as those used in models of iron-group monoxides such as nickel monoxide, but the single d orbital is far from nickel's d shell, and the 1.09 eV is not a correction to be used for nickel. Two assumptions call for particular caution.

The first is that the plain functional ignores spin. It assigns the energy $a$ to an ion with one fully polarized d electron, where the true repulsion is zero. Suppose $aN(2-N)$ in Eq.~(\ref{eq:site}) is replaced by $\frac12w\sum_\sigma n_\sigma(1-n_\sigma)$, with $w=4.47$ eV again fitted to the exact metal energy. The fitted metal state is then itself magnetic, with a staggered moment of 0.55 electrons per site. The mixed error of oxide A at $u=6$ eV becomes 0.23 eV instead of 1.09 eV. At $u=U-w=1.53$ eV the +U functional becomes Hartree--Fock, and the mixed error is only 0.03 eV. The calibrated error of the empty-shell oxide at $u=6$ eV shrinks from $-0.79$ to $+0.08$ eV. Equations~(\ref{eq:mixed}) to (\ref{eq:step}) hold for either functional, but the large offset and the failure across valences found above belong to the spin-independent one. A spin-polarized calculation may suffer much less from both.

The second is the single orbital. If a metal had eight d electrons spread evenly over ten spin orbitals, then $Q=\frac12\times10\times0.8\times0.2=0.8$, and at $u=6$ eV the upper bound in Eq.~(\ref{eq:bounds}) would be 4.8 eV, against 1.5 eV for the model metal. The actual shift lies below the bound by an amount the model cannot supply. The six-site ring is also only a stand-in for a delocalized phase, since an infinite half-filled chain with repulsion is insulating; fitting $a$ to that chain would give 1.05 instead of 1.08 eV. Oxygen--oxygen hopping of 0.5 eV changes the raw error of A by about 0.005 eV. A repulsion of 4 eV between two holes on the same oxygen would raise the +U energy of A by roughly 0.02 eV to first order; the exact energy would shift as well, and I did not compute the resulting change in the error.

Temperature matters more for use. At 1000 K and 760 Torr, half the chemical potential of O$_2$ is $-1.09$ eV, treating the gas as ideal rigid rotors and counting from the molecule at rest. That it matches the mixed error in size is a coincidence. Neglecting the thermal terms of the solids, the free energy of oxidation is $-2.27+1.09=-1.18$ eV for the true model and $-1.18+1.09=-0.09$ eV for the mixed scheme, which, with the constant of $-2.5$ eV chosen above, places a stable oxide at the edge of decomposition. The equilibrium oxygen pressure follows from $\frac12k_BT\ln p$, so an error of 1.09 eV multiplies it by $\exp(2\times1.09/0.0862)\approx10^{11}$ at this temperature.

\section*{Requests to the authors}

The oxidation energies should be recomputed in one of two ways. The first is to use a single functional for both solids and to assess its accuracy for each. The second is to keep the mixed scheme with a stated correction per metal atom, fitted at the same $u$ as the oxide energies and tried on at least one oxide that was not used in the fit. If the study spans several valences, the trial oxide should differ in valence from the fitted one, because a constant that works within one valence can fail for another, as it did above with the spin-independent functional. The error of the oxygen molecule should be reported separately. The numerical output below gives the energies behind the figures quoted in this comment, apart from those for the spin-dependent functional and the split of the errors of B and C.

\section*{Computed values}
\begin{verbatim}
U = 6.0 eV, metal hopping = 1.5 eV, REST = -2.5 eV
oxide A: p-d hopping 1.2 eV, charge-transfer gap 4.0 eV
oxide B: p-d hopping 1.0 eV, charge-transfer gap 5.0 eV
oxide C: p-d hopping 1.4 eV, charge-transfer gap 4.0 eV
metal band energy               -2.0000 eV
metal exact energy              -0.9172 eV
coefficient a                    1.0828 eV
Hubbard shift D and Q per metal atom
 u=0 eV: metal D 0.0000 eV, Q 0.2500; oxide A D 0.0000 eV, Q 0.2299
 u=2 eV: metal D 0.5000 eV, Q 0.2500; oxide A D 0.4410 eV, Q 0.1720
 u=4 eV: metal D 0.9917 eV, Q 0.2104; oxide A D 0.6941 eV, Q 0.0978
 u=6 eV: metal D 1.2909 eV, Q 0.1064; oxide A D 0.8577 eV, Q 0.0685
slope dD/du, oxide A, u=6 eV     0.0685 (no unit)
upper bound u*Q0, oxide A        1.3791 eV
lower bound u*Qu, oxide A        0.4109 eV
oxide A, u=0 eV: d occupations 0.642, 0.642
oxide A, u=6 eV: d occupations 0.993, 0.154
oxide A exact energy            -0.6853 eV
oxide A plain energy            -0.4506 eV
oxide A +U energy, u=6 eV        0.4071 eV
oxide A Hartree-Fock energy     -0.6550 eV
double-counting remainder        1.0621 eV
its bounds                     1.0596 to 1.0643 eV
oxidation of A, exact           -2.2681 eV
oxidation of A, plain           -2.0334 eV, error +0.2347 eV
oxidation of A, +U throughout   -2.4666 eV, error -0.1985 eV
oxidation of A, mixed, u=2 eV  -1.5924 eV, error +0.6757 eV
oxidation of A, mixed, u=4 eV  -1.3393 eV, error +0.9288 eV
oxidation of A, mixed, u=6 eV  -1.1757 eV, error +1.0924 eV
constant c from A, u=4 eV      -0.9288 eV
 oxide B: raw error +1.0017 eV, after c +0.0729 eV
 oxide C: raw error +0.8954 eV, after c -0.0334 eV
constant c from A, u=6 eV      -1.0924 eV
 oxide B: raw error +1.0879 eV, after c -0.0045 eV
 oxide C: raw error +1.0982 eV, after c +0.0058 eV
d0 oxide: p-d hopping 1.2 eV, p level -4.0 eV, N 0.112
 d0 oxide, u=6 eV: raw error +0.3024 eV, after c -0.7900 eV
Neglected effects
 a for an endless metal chain    1.0493 eV
 oxide A +U, 30 M minus 6 M     +0.0000 eV
 O-O hopping 0.5 eV: raw error of A changes -0.0046 eV
 repulsion 4.0 eV on O: about    0.0215 eV
 u*Q, even d shell with 8 electrons, u=6 eV: 4.80 eV
 half O2 chemical potential, 1000 K, 760 Torr: -1.09 eV
\end{verbatim}
